Appendix. Decay rate, level shift and local density of states from the Green tensor

Conventions

Units are SI, fields vary as e^(−iωt), and k = ω/c. The bodies are at rest, nonmagnetic and passive, with a local scalar permittivity ε(r,ω). Lossless media are treated as the limit Im ε → 0⁺. The emitter sits at a point r₀ in vacuum, and the field is initially in its ground state. The Green tensor is the outgoing solution of

[∇×∇× − k²ε(r,ω)] G(r,r′,ω) = 1 δ(r − r′),  (1)

so a classical dipole of amplitude d at r′ produces the field μ₀ω² G·d. We write G = G₀ + G_sc for its free-space and scattering parts. Omitted positions are both equal to r₀. Reciprocity, G(r,r′)ᵀ = G(r′,r), makes Im G and Re G_sc at r₀ real symmetric matrices, so d and d* may be exchanged in the quadratic forms below.

Problem 1. Vacuum fluctuations

In macroscopic QED the electric field operator is ∫₀^∞ dω E(r,ω) + h.c., with

E(r,ω) = i √(ħ/πε₀) k² ∫d³r′ √(Im ε(r′,ω)) G(r,r′,ω)·f(r′,ω).

The bosonic operators obey [f_i(r,ω), f_j†(r′,ω′)] = δ_ij δ(r − r′) δ(ω − ω′). Find the vacuum correlation of E, and evaluate Im G₀ at coincident points.

Solution. Let L be the operator in brackets in (1), so that G = L⁻¹. Its curl part is Hermitian, which gives L† − L = 2ik² Im ε. Therefore

G − G† = G(L† − L)G† = 2ik² G (Im ε) G†.

By reciprocity the kernel of G† is the complex conjugate of the kernel of G, so k² G (Im ε) G† = Im G. The commutator of f produces this same product in the vacuum expectation value:

⟨E(r,ω) E†(r′,ω′)⟩ = (ħμ₀ω²/π) Im G(r,r′,ω) δ(ω − ω′).  (2)

In free space G₀ = (1 + ∇∇/k²) e^(ikR)/(4πR), with R = |r − r′|. The imaginary part of the scalar factor is (k/4π)(1 − k²R²/6 + …). Since ∇∇R² is twice the unit tensor,

Im G₀ = (k/4π)(1 − 1/3) 1 = (k/6π) 1.  (3)

Problem 2. Decay rate

A two-level atom has transition frequency ω₀, dipole matrix element d = ⟨g|d̂|e⟩ and no permanent dipole moment. It couples to the field through −d̂·E(r₀). Find the decay rate of |e⟩ in the rotating-wave and Markov approximations.

Solution. The state |e⟩ with no photon couples to |g⟩ with one photon. Integrate the equations for the one-photon amplitudes, insert them into the equation for the excited-state amplitude C(t) in the interaction picture, and use (2):

dC/dt = −∫₀^t dt′ ∫₀^∞ dω S(ω) e^(−i(ω−ω₀)(t−t′)) C(t′),

S(ω) = (μ₀ω²/πħ) d*·Im G(ω)·d.

The Markov premise is that the memory kernel decays in a time short compared both with t and with the time over which C changes. Then C(t′) is replaced by C(t), and the integral over τ = t − t′ is extended to infinity:

∫₀^∞ dτ e^(−i(ω−ω₀)τ) = πδ(ω − ω₀) − i PV 1/(ω − ω₀),

where PV denotes the principal value. It follows that dC/dt = −(Γ/2 + iδω_e)C, with

Γ = 2πS(ω₀) = (2μ₀ω₀²/ħ) d*·Im G(ω₀)·d,  (4)

δω_e = −PV ∫₀^∞ dω S(ω)/(ω − ω₀).  (5)

The population |C|² decays at the rate Γ, and the level moves by ħδω_e. With (3), the free-space rate is Γ₀ = ω₀³|d|²/(3πε₀ħc³).

Problem 3. Level shift

Take the position-independent shifts due to G₀ as included in ω₀. Split the remainder of (5) into a term at ω₀ and an integral over imaginary frequencies. Assume that Φ(ω) = ω² d*·G_sc(ω)·d is finite at ω = 0 and vanishes at infinity in the upper half-plane.

Solution. Causality makes Φ analytic in the upper half-plane. Reality of the fields gives Φ(−ω*) = Φ(ω)*, so Φ(iξ) is real. The scattering part of S is (μ₀/πħ) Im Φ.

Integrate Φ/(ω − ω₀) along the positive real axis, passing above ω₀. The result is the principal value minus iπΦ(ω₀), and by Cauchy's theorem it equals the integral along ω = iξ. The imaginary part of this equality is

PV ∫₀^∞ dω Im Φ(ω)/(ω − ω₀) = π Re Φ(ω₀) − ω₀ ∫₀^∞ dξ Φ(iξ)/(ξ² + ω₀²).

Hence δω_e = δω_res + δω_nr, with the resonant and nonresonant parts

δω_res = −(μ₀ω₀²/ħ) d*·Re G_sc(ω₀)·d,  (6)

δω_nr = −(μ₀ω₀/πħ) ∫₀^∞ dξ ξ² d*·G_sc(iξ)·d/(ξ² + ω₀²).

The counter-rotating coupling shifts |g⟩ in second order by −∫₀^∞ dω S(ω)/(ω + ω₀). The same rotation of the path now meets no pole and gives −δω_nr for the scattering part. The transition frequency therefore changes by δω_res + 2δω_nr.

Problem 4. Local density of states and classical power

For the unit vector u = d/|d|, define the projected local density of states

ρ_p = (6ω/πc²) u*·Im G(ω)·u.  (7)

Show that it counts modes in a lossless, nondispersive structure. Express Γ through ρ_p, and compare Γ with the power emitted by a classical dipole.

Solution. Choose real modes v_j of frequency ω_j, normalised by ∫d³r ε v_i·v_j = δ_ij. Then

G(r,r′,ω) = c² Σ_j v_j(r) v_j(r′)/(ω_j² − ω² − i0).

For ω > 0 the imaginary part of the reciprocal denominator is (π/2ω) δ(ω − ω_j), so

ρ_p = 3 Σ_j |u·v_j(r₀)|² δ(ω − ω_j).

Each mode is weighted by its intensity along u. With the factor 3, equations (3) and (7) give the free-space mode density ρ₀ = ω²/(π²c³). Definition (7) needs no modes and applies to absorbing bodies as well. Inserting it into (4) gives

Γ = πω₀|d|² ρ_p(ω₀)/(3ħε₀).  (8)

A classical dipole Re(d e^(−iωt)) of fixed amplitude delivers to the field the mean power

P = (ω/2) Im(d*·E) = (μ₀ω³/2) d*·Im G·d,

which includes the power absorbed by the bodies. In free space P₀ = μ₀ω⁴|d|²/(12πc). The quantities Γ, ρ_p and P contain the same quadratic form, so at ω = ω₀ and for the same u

Γ/Γ₀ = ρ_p/ρ₀ = P/P₀ = 1 + Im η,  δω_res = −(Γ₀/2) Re η,  (9)

where η = (6π/k) u*·G_sc·u.

Problem 5. Green tensor outside a fibre

An infinite cylinder in vacuum has radius a and real refractive index n at the frequency ω. In cylindrical coordinates (s, φ, z), a dipole along z sits at (s₀, 0, 0), with s₀ > a. Find η.

Solution. Let κ = √(β² − k²), with κ = −i√(k² − β²) for |β| < k. For s < s₀ the addition theorem for the modified Bessel functions I_m and K_m reads

e^(ikR)/(4πR) = (1/4π²) Σ_m ∫dβ I_m(κs) K_m(κs₀) e^(imφ+iβz).

The sum runs over all integers and the integral over the real axis. The path is defined by the limit k → k + i0, so it passes below the branch point β = k and above the branch point β = −k. The same limit fixes the side on which it passes each pole of the scattered field.

The zz component of G₀ carries the extra factor 1 − β²/k² = −κ²/k², and the incident field has no H_z. For each m and β, write outside the cylinder E_z = I_m(κs) + Q_m K_m(κs) and H_z ∝ K_m(κs). Inside, both are proportional to the Bessel function J_m(ps), with p² = n²k² − β². Then

G_sc,zz = −(1/(4π²k²)) Σ_m ∫dβ κ² Q_m K_m(κs₀)².

With Z₀ = μ₀c, and γ² = p² inside and −κ² outside, Maxwell's equations give

E_φ = (i/γ²) [(imβ/s) E_z − k ∂(Z₀H_z)/∂s],

Z₀H_φ = (i/γ²) [(imβ/s) Z₀H_z + kε ∂E_z/∂s].

Put y = pa and w = κa, and define

A = J_m′(y)/(y J_m(y)),  B = K_m′(w)/(w K_m(w)),  M = (mβ/k)(1/y² + 1/w²).

Let E_a and H_a be the values of the continuous fields E_z and Z₀H_z at s = a. Continuity of E_φ and H_φ, with the Wronskian I_m′K_m − I_mK_m′ = 1/w, requires

iM E_a = (A + B) H_a,

iM H_a + (n²A + B) E_a = −1/(w² K_m(w)).

Eliminating H_a gives E_a = −(A + B)/(w² K_m(w) D_m), where

D_m = (A + B)(n²A + B) − M².

Since Q_m = [E_a − I_m(w)]/K_m(w), the result is

η = (3/(2πk³a²)) Σ_m ∫dβ F_m,  (10)

F_m = [K_m(κs₀)/K_m(w)]² [w² I_m(w) K_m(w) + (A + B)/D_m].

The function F_m is even in both m and β.

Problem 6. A model of a rubidium atom near a silica nanofibre

Represent the atom by a two-level system with its dipole along the fibre axis, an assumed wavelength of 780 nm and an assumed free-space rate Γ₀/2π = 6 MHz. For the fibre assume n = 1.45 and a = 200 nm, and assume s₀ = 400 nm. Find the guided and radiative decay rates, the projected density of states and the resonant shift of this model.

Solution. For real β with |β| > k, F_m is real away from the zeros of D_m, which are the guided modes. Thus Im η consists of pole contributions and an integral over |β| < k, where the waves propagate radially.

The parameter V = ka√(n² − 1) = 1.69 lies below the first zero of J₀, 2.405. By the single-mode condition for a step-index fibre, the guided field is the HE₁₁ mode, with m = ±1. Solving D₁ = 0 gives its propagation constant β₀ = 1.095 k.

For this mode dβ₀/dk = −(∂D₁/∂k)/(∂D₁/∂β), taken at fixed n, is positive, so the path passes below β₀ and above −β₀. Each of the four poles, m = ±1 and β = ±β₀, then contributes iπ times the residue at +β₀ to the summed integral in (10). The rate into the guided mode, for both directions together, is therefore

Γ_g/Γ₀ = (6/(k³a²)) [K₁(κs₀)/K₁(w)]² (A + B)/(∂D₁/∂β) = 0.016,

evaluated at m = 1 and β = β₀. The radiative rate, summed through |m| = 7, is

Γ_rad/Γ₀ = 1 + (3/(2πk³a²)) Σ_m ∫ dβ Im F_m = 0.961,

with the integral taken from −k to k.

The real part of η is the integral of Re F_m in (10) over the whole real axis, taken as a principal value at the guided-mode poles. Summing through |m| = 7 gives

Re η = 0.054,  1 + Im η = (Γ_rad + Γ_g)/Γ₀ = 0.977.

By (9), the model atom decays at Γ/2π = 5.86 MHz, and a fraction Γ_g/Γ = 1.7 % of its emission enters the guided mode. The projected density of states is ρ_p = 2.14 × 10⁴ s/m³, against ρ₀ = 2.19 × 10⁴ s/m³ in free space. A classical axial dipole at the same point emits the power P = 0.977 P₀. The resonant shift (6) of the excited level is δω_res/2π = −0.16 MHz.